\section*{Activation time of a getter by dissolution of its surface oxide}

A getter film sealed inside a wafer-level MEMS cavity is modelled here as a metal layer that starts out covered by a thin oxide. Activation is the heat treatment that moves the oxygen of this oxide from the surface into the interior of the film. The activation time is the time needed for the oxygen concentration at the surface to fall to a prescribed threshold. It is derived first for a thick film at constant temperature whose oxide is released at once, and then for temperature ramps, finite film thickness and gradual release.

\subsection*{1. Premises and notation}

The film is flat and laterally uniform. The coordinate $x$ measures depth: $x=0$ is the surface facing the cavity, and $x=L$ is the interface with the wafer. The concentration $C(x,t)$ is the number of dissolved oxygen atoms per volume, $t$ is the time since the start of the treatment, $T$ is the absolute temperature and $k$ is Boltzmann's constant. The premises are as follows.

\begin{description}
\item[P1, transport.] Dissolved oxygen obeys Fick's first law. Its flux towards increasing depth is $J=-D\,\partial C/\partial x$. The temperature is uniform through the film, and the diffusion coefficient is independent of depth and concentration:
\begin{equation}
D=D_0\exp\left(-\frac{E}{kT}\right).
\label{eq:arrhenius}
\end{equation}
The prefactor $D_0$ and the activation energy per atom $E$ are positive constants.
\item[P2, closed film.] During the treatment no oxygen passes between the film and the cavity gas, or between the film and the wafer.
\item[P3, background.] Before the treatment the metal holds a uniform oxygen concentration $C_0$, which may be zero.
\item[P4, thin oxide released at once.] The oxide holds $N$ oxygen atoms per area. Its thickness is taken as zero, and at $t=0$ all of these atoms enter solution at $x=0$.
\item[P5, threshold.] The surface counts as active when $C(0,t)\le C^*$. The threshold $C^*$ is a parameter of the model, exceeds $C_0$ and does not depend on temperature.
\item[P6, thick film.] The film fills the half-space $x>0$.
\item[P7, isothermal treatment.] The temperature is constant in time.
\end{description}

\subsection*{2. The diffusion problem}

Consider a slice of the film between $x$ and $x+\mathrm{d}x$. Its oxygen content changes by the flux that enters minus the flux that leaves, so $\partial C/\partial t=-\partial J/\partial x$. Inserting Fick's law, and taking $D$ outside the derivative as P1 allows, gives the diffusion equation. A constant solves this equation and carries no flux, so the background can be subtracted. The excess concentration $u=C-C_0$ then satisfies
\begin{equation}
\frac{\partial u}{\partial t}=D\,\frac{\partial^2u}{\partial x^2}.
\label{eq:diffusion}
\end{equation}
By P2 the flux vanishes at the surface, and far inside the film the concentration remains at the background value:
\begin{equation}
\left.\frac{\partial u}{\partial x}\right|_{x=0}=0,
\qquad u\to0\ \mbox{as}\ x\to\infty
\qquad (t>0).
\label{eq:boundary}
\end{equation}
Since no oxygen leaves, the excess integrated over depth equals the amount supplied by the oxide:
\begin{equation}
\int_0^\infty u(x,t)\,\mathrm{d}x=N.
\label{eq:content}
\end{equation}
By P4 this whole amount must be concentrated at $x=0$ in the limit $t\to0$.

\subsection*{3. The oxygen profile}

The problem is linear, so $u$ is proportional to $N$. The ratio $u/N$ is an inverse length, and the length that can be formed from $D$ and $t$ is $\sqrt{Dt}$. We therefore seek a profile of fixed shape whose depth grows as $\sqrt{Dt}$ and whose height falls in the same proportion:
\begin{equation}
u=\frac{N}{\sqrt{Dt}}\,f(\xi),\qquad \xi=\frac{x}{\sqrt{Dt}}.
\end{equation}
With $\partial\xi/\partial t=-\xi/(2t)$, and a prime for $\mathrm{d}/\mathrm{d}\xi$, the two sides of Eq.~\eqref{eq:diffusion} become
\begin{equation}
\frac{\partial u}{\partial t}=-\frac{N}{2t\sqrt{Dt}}\,(f+\xi f'),
\qquad
D\,\frac{\partial^2u}{\partial x^2}=\frac{N}{t\sqrt{Dt}}\,f''.
\end{equation}
The common factor cancels, and $f+\xi f'$ is the derivative of $\xi f$. What remains is an ordinary differential equation:
\begin{equation}
\frac{\mathrm{d}}{\mathrm{d}\xi}\left(f'+\frac{\xi}{2}f\right)=0.
\end{equation}
The bracket is thus a constant. At $\xi=0$ it equals $f'(0)$, which is zero by Eq.~\eqref{eq:boundary}. Hence $f'/f=-\xi/2$, and a second integration gives $f=A\exp(-\xi^2/4)$. Equation~\eqref{eq:content} fixes the constant $A$ through the Gaussian integral:
\begin{equation}
1=A\int_0^\infty e^{-\xi^2/4}\,\mathrm{d}\xi=A\sqrt{\pi}.
\end{equation}
The profile is therefore
\begin{equation}
C(x,t)=C_0+\frac{N}{\sqrt{\pi Dt}}\exp\left(-\frac{x^2}{4Dt}\right).
\label{eq:profile}
\end{equation}

It remains to check the initial condition. Define the complementary error function by $\mathrm{erfc}\,z=(2/\sqrt{\pi})\int_z^\infty e^{-y^2}\mathrm{d}y$. The fraction of the released oxygen that lies deeper than $x$ is then
\begin{equation}
\frac{1}{N}\int_x^\infty u(x',t)\,\mathrm{d}x'
=\mathrm{erfc}\left(\frac{x}{2\sqrt{Dt}}\right).
\end{equation}
For any fixed $x>0$ this fraction tends to zero as $t\to0$, so all of the oxygen starts at the surface, as P4 requires.

\subsection*{4. The activation time}

Setting $x=0$ in Eq.~\eqref{eq:profile} gives the surface concentration,
\begin{equation}
C(0,t)=C_0+\frac{N}{\sqrt{\pi Dt}}.
\label{eq:surface}
\end{equation}
It falls monotonically towards $C_0$. Because $C^*>C_0$, it crosses the threshold once and stays below it afterwards. Call the time of the crossing $t_a$, and introduce the concentration margin and a length:
\begin{equation}
\Delta C=C^*-C_0,\qquad \ell=\frac{N}{\Delta C}.
\label{eq:ell}
\end{equation}
The length $\ell$ is the thickness of metal that the oxygen of the oxide would raise uniformly from $C_0$ to $C^*$. The condition $C(0,t_a)=C^*$ reads $\sqrt{\pi Dt_a}=\ell$. Squaring it and inserting Eq.~\eqref{eq:arrhenius} gives the activation time under P1 to P7:
\begin{equation}
t_a=\frac{\ell^2}{\pi D}
=\frac{N^2}{\pi D_0\,(C^*-C_0)^2}\exp\left(\frac{E}{kT}\right).
\label{eq:ta}
\end{equation}
For a getter that is initially free of dissolved oxygen, $C_0=0$, this becomes
\begin{equation}
t_a=\frac{N^2}{\pi D\,{C^*}^2}.
\end{equation}

Doubling the oxygen content of the oxide multiplies the time by four, because the oxygen must spread twice as deep and the depth grows as the square root of time. Halving the margin $\Delta C$, for example through a higher background, has the same effect. The dependence on temperature follows by differentiating the logarithm of Eq.~\eqref{eq:ta}:
\begin{equation}
\frac{\mathrm{d}\ln t_a}{\mathrm{d}T}=-\frac{E}{kT^2}.
\label{eq:sensitivity}
\end{equation}
If the process allows a time $t_p$, setting $t_a=t_p$ and solving for the temperature gives the lowest temperature that activates the film:
\begin{equation}
T_{\min}=\frac{E}{k\ln(\pi D_0t_p/\ell^2)}.
\label{eq:Tmin}
\end{equation}
This requires $\pi D_0t_p>\ell^2$. Otherwise no finite temperature suffices, since $D$ stays below $D_0$.

\subsection*{5. Temperature ramps}

Now drop P7 and let $T$ vary with time. Define the thermal budget, which has the dimension of an area:
\begin{equation}
\theta(t)=\int_0^t D\bigl(T(t')\bigr)\,\mathrm{d}t'.
\end{equation}
Since $D>0$, the budget increases with time and can replace it as a variable. The chain rule gives $\partial u/\partial t=D\,\partial u/\partial\theta$, and Eq.~\eqref{eq:diffusion} turns into
\begin{equation}
\frac{\partial u}{\partial\theta}=\frac{\partial^2u}{\partial x^2}.
\label{eq:reduced}
\end{equation}
The boundary and initial conditions do not contain $D$, so Eq.~\eqref{eq:profile} holds with $\theta$ in place of $Dt$. The surface becomes active when the budget reaches
\begin{equation}
\theta_a=\frac{\ell^2}{\pi}.
\label{eq:budget}
\end{equation}
The budgets of successive process steps add, provided that P2 holds throughout.

For a linear ramp at the rate $\beta$ from $T_0$ to $T$, the time element is $\mathrm{d}T'/\beta$. The integral can be written with the exponential integrals $E_n(z)=\int_1^\infty e^{-zy}y^{-n}\,\mathrm{d}y$. They satisfy $\mathrm{d}E_2/\mathrm{d}z=-E_1$ and, by partial integration, $E_2(z)+zE_1(z)=e^{-z}$. With $z=E/kT$, the derivative of $T\,E_2(z)$ with respect to $T$ is therefore $e^{-z}$, and the budget of the ramp is
\begin{equation}
\theta_r=\frac{D_0}{\beta}\left[T\,E_2\left(\frac{E}{kT}\right)-T_0\,E_2\left(\frac{E}{kT_0}\right)\right].
\label{eq:ramp}
\end{equation}
A cycle made of a ramp up, a hold of length $t_h$ at $T$ and an equal ramp down supplies $2\theta_r+Dt_h$. If $2\theta_r<\theta_a$, the shortest hold that leaves the surface active at the end of the cycle is
\begin{equation}
t_h=t_a-\frac{2\theta_r}{D},
\label{eq:hold}
\end{equation}
where $t_a$ and $D$ are taken at the hold temperature.

\subsection*{6. Finite film thickness}

Now drop P6 as well. By P2 the gradient must also vanish at $x=L$. This is achieved by adding copies of the Gaussian, called images, centred at $x=2nL$ for all integers $n$:
\begin{equation}
u=\frac{N}{\sqrt{\pi\theta}}\sum_{n=-\infty}^{\infty}
\exp\left(-\frac{(x-2nL)^2}{4\theta}\right).
\label{eq:images}
\end{equation}
Each term solves Eq.~\eqref{eq:reduced}. The sum is symmetric about both $x=0$ and $x=L$, so its gradient vanishes at both faces. The added sources lie outside the film and leave the initial condition unchanged.

The same solution can be expanded in the functions $\cos(n\pi x/L)$, which have zero gradient at both faces and decay as $\exp(-n^2\pi^2\theta/L^2)$. For an amount $N$ initially at $x=0$, the constant term of the Fourier series is $N/L$ and each further coefficient is $2N/L$. At the surface this gives
\begin{equation}
u(0,\theta)=\frac{N}{L}\left[1+2\sum_{n=1}^{\infty}
\exp\left(-\frac{n^2\pi^2\theta}{L^2}\right)\right].
\end{equation}
Every term of the sum decreases with $\theta$, so the surface excess falls monotonically towards $N/L$. The threshold is reached with a finite budget when $N/L<\Delta C$, that is, when
\begin{equation}
L>\ell.
\label{eq:capacity}
\end{equation}
A film with $L\le\ell$ cannot be activated by any heat treatment within this model.

For $L>\ell$, write the required budget as $s\,\theta_a$. Setting $x=0$ and $u=\Delta C$ in Eq.~\eqref{eq:images}, and using Eq.~\eqref{eq:budget}, gives an equation for the factor $s$:
\begin{equation}
\sqrt{s}=1+2\sum_{n=1}^{\infty}\exp\left(-\frac{\pi n^2L^2}{s\,\ell^2}\right).
\label{eq:s}
\end{equation}
The right side exceeds one, so $s>1$: a finite film takes longer than a thick one. At the budget $\theta_a$, the surface excess of the finite film is $(1+\varepsilon)\Delta C$, where $1+\varepsilon$ is the right side of Eq.~\eqref{eq:s} at $s=1$. Since $n^2\ge n$, a geometric series bounds the sum:
\begin{equation}
0<\varepsilon<\frac{2q}{1-q},\qquad q=\exp\left(-\frac{\pi L^2}{\ell^2}\right).
\label{eq:bound}
\end{equation}

\subsection*{7. Finite source depth and gradual release}

Return to the thick film and relax P4. A sheet of oxygen released at depth $x'$ spreads as a Gaussian of height $1/\sqrt{4\pi\theta}$ per unit amount. An equal image at $-x'$ keeps the surface flux zero and doubles the surface value. By superposition, an initial excess profile $g(x')$ produces the surface excess
\begin{equation}
u(0,\theta)=\frac{1}{\sqrt{\pi\theta}}\int_0^\infty g(x')
\exp\left(-\frac{x'^2}{4\theta}\right)\mathrm{d}x'.
\label{eq:superposition}
\end{equation}
Suppose first that the oxygen starts uniformly spread over a depth $d$, so that $g=N/d$ there. The exponential lies between $1-x'^2/(4\theta)$ and one, and the mean of $x'^2$ over the layer is $d^2/3$. At $\theta=\theta_a$ the surface excess is therefore $(1-\delta)\Delta C$, with
\begin{equation}
0<\delta<\frac{d^2}{12\,\theta_a}=\frac{\pi d^2}{12\,\ell^2}.
\label{eq:depth}
\end{equation}

Next, impose a solubility limit in place of the release at once. Let an oxide of zero thickness hold the metal surface at a fixed concentration $C_s>C^*$ until its $N$ atoms per area are used up, and write $u_s=C_s-C_0$. While the oxide lasts, the profile is
\begin{equation}
u=u_s\,\mathrm{erfc}\left(\frac{x}{2\sqrt{\theta}}\right).
\label{eq:erfc}
\end{equation}
This function equals $u_s$ at the surface and vanishes for $x>0$ as $\theta\to0$. It solves Eq.~\eqref{eq:reduced}, because both sides equal $u_s\,x\,e^{-x^2/4\theta}/(2\sqrt{\pi}\,\theta^{3/2})$. Oxygen enters the metal at the rate $-\partial u/\partial x=u_s/\sqrt{\pi\theta}$ per unit budget, evaluated at $x=0$. Integration gives the dissolved amount $2u_s\sqrt{\theta/\pi}$, which reaches $N$ at
\begin{equation}
\theta_1=\frac{\pi N^2}{4u_s^2}.
\label{eq:theta1}
\end{equation}

From then on the surface flux is zero. Equation~\eqref{eq:superposition} applies with the elapsed budget $\theta-\theta_1$, and with $g$ given by Eq.~\eqref{eq:erfc} at $\theta_1$. The substitutions $y=x'/(2\sqrt{\theta-\theta_1})$ and $b=\sqrt{(\theta-\theta_1)/\theta_1}$ yield
\begin{equation}
u(0,\theta)=\frac{2u_s}{\sqrt{\pi}}\,G(b),\qquad
G(b)=\int_0^\infty e^{-y^2}\mathrm{erfc}(by)\,\mathrm{d}y.
\end{equation}
Differentiation under the integral sign gives an elementary integral:
\begin{equation}
\frac{\mathrm{d}G}{\mathrm{d}b}
=-\frac{2}{\sqrt{\pi}}\int_0^\infty y\,e^{-(1+b^2)y^2}\,\mathrm{d}y
=-\frac{1}{\sqrt{\pi}\,(1+b^2)}.
\end{equation}
Since $G$ vanishes as $b\to\infty$, it equals $\arctan(1/b)/\sqrt{\pi}$. An angle with tangent $1/b$ has the sine $1/\sqrt{1+b^2}=\sqrt{\theta_1/\theta}$, so
\begin{equation}
u(0,\theta)=\frac{2u_s}{\pi}\arcsin\sqrt{\frac{\theta_1}{\theta}}
\qquad(\theta\ge\theta_1).
\end{equation}
This equals $\Delta C$ at the budget $\theta_s=\theta_1/\sin^2\varphi$, where $\varphi=\pi\Delta C/(2u_s)$. Equations~\eqref{eq:budget} and \eqref{eq:theta1} give $\theta_1=\varphi^2\theta_a$, and therefore
\begin{equation}
\frac{\theta_s}{\theta_a}=\left(\frac{\varphi}{\sin\varphi}\right)^2,
\qquad
\varphi=\frac{\pi}{2}\,\frac{C^*-C_0}{C_s-C_0}.
\label{eq:gradual}
\end{equation}
The angle $\varphi$ lies between zero and $\pi/2$. On this interval $\varphi/\sin\varphi$ increases, because $\tan\varphi>\varphi$. Gradual release thus lengthens the isothermal activation time by a factor between 1 and $\pi^2/4$, and Eq.~\eqref{eq:ta} is recovered as $\Delta C/u_s\to0$.

\subsection*{8. Numerical illustration: a getter in a sealed MEMS cavity}

Take a model getter film of thickness $L$ = 300 nm that covers the lid of a sealed cavity and is activated at $T$ = 675 K. All of its material parameters are assumed, so the results describe this model film. The assumed oxide is $d$ = 3 nm thick and holds 5.0 × 10²² oxygen atoms per cm$^3$. The assumed concentrations are $C_0$ = 5.0 × 10²⁰ cm$^{-3}$ for the background, $C^*$ = 2.0 × 10²¹ cm$^{-3}$ for the threshold and $C_s$ = 1.5 × 10²² cm$^{-3}$ for the solubility limit. The assumed diffusion parameters are $D_0$ = 0.01 cm$^2$/s and $E$ = 1.6 eV.

\paragraph{Activation time.} The thickness of the oxide times its oxygen density gives $N$ = 1.50 × 10¹⁶ cm$^{-2}$. The margin is $\Delta C$ = 1.50 × 10²¹ cm$^{-3}$, so Eq.~\eqref{eq:ell} gives $\ell$ = 100 nm, and the film satisfies Eq.~\eqref{eq:capacity}. The required budget is $\theta_a$ = 3.18 × 10⁻¹¹ cm$^2$. At 675 K the diffusion coefficient is $D$ = 1.13 × 10⁻¹⁴ cm$^2$/s, and Eq.~\eqref{eq:ta} gives $t_a$ = 46.9 min. The same equations give the following values at neighbouring temperatures.

\begin{center}
\begin{tabular}{ccc}
\hline
$T$ (K) & $D$ (cm$^2$/s) & $t_a$ (min)\\
\hline
625 & 1.25 × 10⁻¹⁵ & 423\\
650 & 3.93 × 10⁻¹⁵ & 135\\
675 & 1.13 × 10⁻¹⁴ & 46.9\\
700 & 3.02 × 10⁻¹⁴ & 17.5\\
725 & 7.55 × 10⁻¹⁴ & 7.03\\
\hline
\end{tabular}
\end{center}

By Eq.~\eqref{eq:sensitivity}, the time at 675 K shortens by 4.1\,\% per kelvin of temperature rise. If the process allows $t_p$ = 30 min, Eq.~\eqref{eq:Tmin} calls for at least 686 K.

\paragraph{Changing one premise at a time.} For the finite thickness of this film, Eq.~\eqref{eq:bound} limits the relative rise of the surface excess to 1.1 × 10⁻¹². For a thinner film of 120 nm, Eq.~\eqref{eq:s} gives $s$ = 1.06 and an activation time of 49.5 min. Spreading the initial oxygen over the depth $d$ lowers the surface excess by a fraction that Eq.~\eqref{eq:depth} limits to 2.4 × 10⁻⁴. With gradual release, the oxide is used up after $\theta_1/D$ = 74.2 s, and Eq.~\eqref{eq:gradual} lengthens the activation time by 0.88\,\%. For these assumed values, most of the activation time is thus spent lowering the surface concentration after the oxide has gone.

\paragraph{The heating cycle.} Let the bonded wafers be heated from $T_0$ = 300 K to 675 K at $\beta$ = 0.1 K/s and cooled at the same rate. By Eq.~\eqref{eq:ramp}, each ramp supplies the same budget as $\theta_r/D$ = 3.82 min at the hold temperature. The two ramps together supply less than $\theta_a$, so Eq.~\eqref{eq:hold} applies. Under P1 to P6, the isothermal activation time of 46.9 min corresponds to a cycle with a hold of $t_h$ = 39.2 min at 675 K.